# Field in a Triangular Silicon Well from Its Level Spacing: verification in Python

```python
"""Field in a hard-wall triangular silicon well from its first level spacing.

Result under test:
    F = sqrt(2 m / hbar^2) * [dE / (|a2| - |a1|)]^(3/2) / e
F: uniform field in silicon; m: mass normal to the wall; dE: spacing of
the two lowest levels of one ladder; a1, a2: first zeros of Ai.
Internal units: eV, nm, V/nm (1 V/nm = 10 MV/cm); masses in electron masses.
The field is also found by grid diagonalization, without Airy functions.
Further parts size some of the effects that the ideal well leaves out.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, airy

KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # hbar^2/2m_e, eV nm^2
COUL = const.e / const.epsilon_0 * 1e9                   # e^2/eps0, eV nm
KB = const.k / const.e                                   # eV/K

# Inputs; the material values are rough typical ones
spacing, m_heavy, m_light = 0.050, 0.916, 0.19
eps_si, eps_ox = 11.7, 3.9
barrier, m_ox, t_ox = 3.1, 0.5, 10.0
bending, gap, m_tunnel = 1.0, 1.17, 0.2
n_inv = 1e11 * 1e-14                                    # electrons per nm^2

zeros = -ai_zeros(12)[0]


def field_from_spacing(delta, mass, zero_gap=zeros[1] - zeros[0]):
    return np.sqrt(mass / KIN) * (delta / zero_gap) ** 1.5


step = 0.01
x = step * np.arange(1, 3000)


def solve(potential, mass=m_heavy, count=2):
    t = KIN / mass / step**2
    return eigh_tridiagonal(2 * t + potential, -t * np.ones(len(x) - 1),
                            select='i', select_range=(0, count - 1))


def grid_spacing(potential, mass=m_heavy):
    e = solve(potential, mass)[0]
    return e[1] - e[0]


def fit_field(make_potential, delta=spacing, mass=m_heavy):
    return brentq(lambda f: grid_spacing(make_potential(f), mass) - delta,
                  0.003, 0.06, xtol=1e-9)


# Main result against a field search on the grid
F = field_from_spacing(spacing, m_heavy)
E0 = spacing / (zeros[1] - zeros[0])
L = E0 / F
E = zeros * E0
F_grid = fit_field(lambda f: f * x)
assert abs(F_grid / F - 1) < 1e-4
levels, states = solve(F * x)
assert np.allclose(levels, E[:2], atol=2e-6)
assert abs(KIN / m_heavy / L**2 / E0 - 1) < 1e-10

# Scaling with spacing and mass, at other values
for delta, mass in ((0.025, 0.916), (0.050, 0.4), (0.080, 0.7)):
    direct = fit_field(lambda f: f * x, delta, mass)
    assert abs(direct / field_from_spacing(delta, mass) - 1) < 3e-4

# Phase-counting estimate, with its action integral done numerically
wkb = (1.5 * np.pi * (np.array([1, 2]) - 0.25)) ** (2 / 3)
for n, w in enumerate(wkb, start=1):
    action = quad(lambda s: np.sqrt(max(w - s, 0.0)), 0, w)[0]
    assert abs(action - (n - 0.25) * np.pi) < 1e-6
F_wkb = field_from_spacing(spacing, m_heavy, wkb[1] - wkb[0])
assert abs(F_wkb / F - 1) < 0.02

# Extent of the states
mean_x = 2 * E[:2] / (3 * F)
mean_x2 = 8 * E[:2]**2 / (15 * F**2)
assert np.allclose(x @ states**2, mean_x, rtol=1e-3)
assert np.allclose(x**2 @ states**2, mean_x2, rtol=1e-3)

# Ladder of the four valleys with light mass normal to the wall
E_light = E * (m_heavy / m_light) ** (1 / 3)
assert abs(solve(F * x, m_light)[0][0] - E_light[0]) < 5e-6
assert E[0] < E_light[0] < E[1]
ratio = (m_heavy / m_light) ** (1 / 3)
F_wrong = field_from_spacing(spacing, m_heavy, zeros[0] * (ratio - 1))
check = solve(F_wrong * x, m_light)[0][0] - solve(F_wrong * x)[0][0]
assert abs(check - spacing) < 1e-5


# Finite oxide barrier: matching of Airy function to a decaying exponential
def node_shift(energy):
    kappa = np.sqrt(m_ox * (barrier - energy) / KIN)
    return m_ox / (m_heavy * kappa)


def matching(s):
    ai, aip = airy(-s)[:2]
    return node_shift(s * E0) / L * aip - ai


E_soft = np.array([E0 * brentq(matching, a - 0.3, a) for a in zeros[:2]])
drop = E[:2] - E_soft
assert np.allclose(drop, F * node_shift(E[:2]), rtol=0.03)
# The same well on a grid that extends into the oxide
xw = step * np.arange(-200, 3000)
x_half = step * (np.arange(-201, 3000) + 0.5)
t_half = KIN / np.where(x_half < 0, m_ox, m_heavy) / step**2
v_wall = np.where(xw < -step / 2, barrier, F * xw)
v_wall[200] = barrier / 2                               # node on the interface
soft_grid = eigh_tridiagonal(t_half[:-1] + t_half[1:] + v_wall, -t_half[1:-1],
                             eigvals_only=True, select='i', select_range=(0, 1))
assert np.allclose(soft_grid, E_soft, atol=5e-5)
soft_change = (E_soft[1] - E_soft[0]) - spacing
assert abs(soft_change) < 0.05 * drop[0]

# Image repulsion (oxide taken as infinitely thick), depletion curvature and
# the electrostatic potential of the inversion charge. Exchange among the
# electrons is left out: an unscreened estimate at 77 K raises the spacing by
# about 1.5 to 2.3 meV, which would cut the combined field correction from
# +13 % to roughly +5 to +8 %.
C_image = COUL / (16 * np.pi) * (eps_si - eps_ox) / (eps_si * (eps_si + eps_ox))


def image(f):
    return C_image / x


def curvature(f):
    width = 2 * bending / f
    return -f * x**2 / (2 * width)


def inversion(f):
    density = solve(f * x, count=1)[1][:, 0] ** 2
    beyond = 1 - np.cumsum(density) + density / 2       # share of charge past x
    slope = COUL / eps_si * n_inv * beyond
    before = np.concatenate(([COUL / eps_si * n_inv], slope[:-1]))
    return np.cumsum((slope + before) / 2) * step


effects = {'image repulsion': image, 'depletion curvature': curvature,
           'inversion charge (electrostatic only)': inversion}
change = {k: grid_spacing(F * x + g(F)) - spacing for k, g in effects.items()}
refit = {k: fit_field(lambda f, g=g: f * x + g(f)) for k, g in effects.items()}
F_all = fit_field(lambda f: f * x + sum(g(f) for g in effects.values()))

# First-order checks: weak image term with Airy states, and curvature moments
inverse_x = []
for a in zeros[:2]:
    norm = quad(lambda s: airy(s - a)[0]**2, 0, 16, limit=200)[0]
    inv = quad(lambda s: airy(s - a)[0]**2 / s, 0, 16, limit=200)[0]
    inverse_x.append(inv / norm / L)
weak = (grid_spacing(F * x + image(F) / 20) - grid_spacing(F * x)) * 20
assert abs(weak / (C_image * (inverse_x[1] - inverse_x[0])) - 1) < 0.08
W = 2 * bending / F
first_order = -F / (2 * W) * (mean_x2[1] - mean_x2[0])
assert abs(change['depletion curvature'] - first_order) < 1.5e-4
# Far from the wall the inversion potential is that of a sheet at the mean x
assert abs(inversion(F)[-1] / (COUL / eps_si * n_inv * mean_x[0]) - 1) < 5e-3

# Occupation of the lowest level, Fermi statistics, both ladders
m_plane = np.sqrt(m_light * m_heavy)
all_E = np.concatenate((E, E_light))
dos = np.concatenate((np.full(12, 2 * m_light),
                      np.full(12, 4 * m_plane))) / (2 * np.pi * KIN)


def lowest_share(temp):
    kt = KB * temp

    def filling(mu):
        return dos * kt * np.logaddexp(0, (mu - all_E) / kt)
    mu = brentq(lambda u: filling(u).sum() - n_inv, -1, 1, xtol=1e-13)
    return filling(mu)[0] / n_inv


share77, share300 = lowest_share(77), lowest_share(300)
assert share77 > 0.95 and share300 < share77

# One-band tunnelling exponents (probability of order exp(-exponent)).
# The gap value is for a uniform field continued beyond the real bending; a
# two-band decay constant would give about 96. With the bending below the gap
# there is no final state, so this tunnelling is in fact forbidden.
gap_exp = 2 * quad(lambda s: np.sqrt(m_tunnel * max(gap - F * s, 0) / KIN),
                   0, gap / F)[0]
F_ox = F * eps_si / eps_ox
ox_exp = 2 * quad(lambda s: np.sqrt(m_ox * (barrier - E[0] - F_ox * s) / KIN),
                  0, t_ox)[0]
assert gap_exp > 50 and ox_exp > 50 and bending < gap

print(f"level spacing (input): {spacing*1e3:.1f} meV")
print(f"masses, heavy and light (input): {m_heavy}, {m_light} m_e")
print(f"hbar^2/(2 m_e): {KIN:.6f} eV nm^2")
print(f"hbar^2/(2 m), heavy mass: {KIN/m_heavy:.6f} eV nm^2")
print(f"|a1|, |a2|, difference: {zeros[0]:.5f}, {zeros[1]:.5f}, "
      f"{zeros[1]-zeros[0]:.5f}")
print(f"energy scale E0: {E0*1e3:.3f} meV")
print(f"length scale L: {L:.4f} nm")
print(f"FIELD from formula: {F:.6f} V/nm = {F*10:.4f} MV/cm")
print(f"field from grid search: {F_grid*10:.4f} MV/cm")
print(f"phase-counting |a1|, |a2|: {wkb[0]:.4f}, {wkb[1]:.4f}")
print(f"field from phase counting: {F_wkb*10:.4f} MV/cm")
print(f"levels E1, E2: {E[0]*1e3:.2f}, {E[1]*1e3:.2f} meV")
print(f"mean distances from wall: {mean_x[0]:.3f}, {mean_x[1]:.3f} nm")
print(f"field change per 1 meV of spacing: {1.5*F*10/(spacing*1e3):.4f} MV/cm")
print(f"lowest light-mass level: {E_light[0]*1e3:.2f} meV")
print(f"field if 50 meV were light minus heavy: {F_wrong*10:.4f} MV/cm")
print(f"permittivities Si, oxide (input): {eps_si}, {eps_ox}")
print(f"oxide barrier, mass, thickness (input): {barrier} eV, {m_ox} m_e, "
      f"{t_ox:.0f} nm")
print(f"node shift into oxide, level 1: {node_shift(E[0]):.4f} nm")
print(f"barrier lowers E1, E2 by: {drop[0]*1e3:.3f}, {drop[1]*1e3:.3f} meV")
print(f"spacing change, finite barrier: {soft_change*1e3:+.4f} meV")
print(f"image constant C: {C_image*1e3:.3f} meV nm")
print(f"band bending, gap (input): {bending} V, {gap} eV")
print(f"depletion width W: {W:.1f} nm")
print(f"acceptor density implied: {F*eps_si/COUL/W*1e21:.2e} cm^-3")
print(f"inversion density (input): {n_inv*1e14:.1e} cm^-2")
print(f"surface field added by it: {COUL/eps_si*n_inv*10:.4f} MV/cm")
for name in effects:
    print(f"{name}: spacing change {change[name]*1e3:+.2f} meV, "
          f"refitted field {refit[name]*10:.4f} MV/cm")
print(f"refitted field, these three together: {F_all*10:.4f} MV/cm")
print(f"relative change of field, three together: {(F_all/F-1)*100:+.1f} %")
print(f"kT at 77 K, 300 K: {KB*77e3:.2f}, {KB*300e3:.2f} meV")
print(f"share in lowest level at 77 K, 300 K: {share77:.3f}, {share300:.3f}")
print(f"tunnelling mass across gap (input): {m_tunnel} m_e")
print(f"one-band exponent across gap, if field continued: {gap_exp:.0f} (no unit)")
print(f"field in oxide: {F_ox*10:.3f} MV/cm")
print(f"tunnelling exponent through oxide: {ox_exp:.0f} (no unit)")
print("success")
```

Printed output:

```
level spacing (input): 50.0 meV
masses, heavy and light (input): 0.916, 0.19 m_e
hbar^2/(2 m_e): 0.038100 eV nm^2
hbar^2/(2 m), heavy mass: 0.041594 eV nm^2
|a1|, |a2|, difference: 2.33811, 4.08795, 1.74984
energy scale E0: 28.574 meV
length scale L: 1.2065 nm
FIELD from formula: 0.023683 V/nm = 0.2368 MV/cm
field from grid search: 0.2368 MV/cm
phase-counting |a1|, |a2|: 2.3203, 4.0818
field from phase counting: 0.2345 MV/cm
levels E1, E2: 66.81, 116.81 meV
mean distances from wall: 1.881, 3.288 nm
field change per 1 meV of spacing: 0.0071 MV/cm
lowest light-mass level: 112.86 meV
field if 50 meV were light minus heavy: 0.2679 MV/cm
permittivities Si, oxide (input): 11.7, 3.9
oxide barrier, mass, thickness (input): 3.1 eV, 0.5 m_e, 10 nm
node shift into oxide, level 1: 0.0865 nm
barrier lowers E1, E2 by: 2.040, 2.051 meV
spacing change, finite barrier: -0.0107 meV
image constant C: 15.384 meV nm
band bending, gap (input): 1.0 V, 1.17 eV
depletion width W: 84.4 nm
acceptor density implied: 1.81e+17 cm^-3
inversion density (input): 1.0e+11 cm^-2
surface field added by it: 0.0155 MV/cm
image repulsion: spacing change -2.90 meV, refitted field 0.2584 MV/cm
depletion curvature: spacing change -1.25 meV, refitted field 0.2462 MV/cm
inversion charge (electrostatic only): spacing change +0.37 meV, refitted field 0.2342 MV/cm
refitted field, these three together: 0.2677 MV/cm
relative change of field, three together: +13.0 %
kT at 77 K, 300 K: 6.64, 25.85 meV
share in lowest level at 77 K, 300 K: 0.995, 0.510
tunnelling mass across gap (input): 0.2 m_e
one-band exponent across gap, if field continued: 163 (no unit)
field in oxide: 0.711 MV/cm
tunnelling exponent through oxide: 118 (no unit)
success
```
